# The moire period of two aligned hexagonal layers: a program that tests the result

```python
# Result under test: two aligned hexagonal lattices with lattice constants
# a_sub (substrate) and a_film (film) have a smooth stacking pattern of period
#     L = a_sub * a_film / |a_sub - a_film|.
# The period is measured from explicit atoms: every film atom gets an overlap
# with nearby substrate atoms, and the strongest long-wave Fourier peak of that
# overlap gives the period. All lengths are in nm, wave numbers in 1/nm.
import numpy as np
from scipy.optimize import minimize
from scipy.spatial import cKDTree

A_SUB, A_FILM = 0.2715, 0.2452
RADIUS, WINDOW, OVERLAP_WIDTH = 24.0, 5.0, 0.08


def moire_period(a_sub, a_film, twist=0.0):
    return a_sub * a_film / np.sqrt(
        a_sub**2 + a_film**2 - 2 * a_sub * a_film * np.cos(twist))


def hexagonal_sites(a, radius, twist=0.0):
    count = int(1.2 * radius / a) + 2
    n, m = np.meshgrid(np.arange(-count, count + 1),
                       np.arange(-count, count + 1))
    x = a * (n + 0.5 * m).ravel()
    y = a * (np.sqrt(3) / 2 * m).ravel()
    keep = x**2 + y**2 < radius**2
    x, y = x[keep], y[keep]
    c, s = np.cos(twist), np.sin(twist)
    return np.column_stack((c * x - s * y, s * x + c * y))


def overlap(tree, points):
    distance, _ = tree.query(points, k=7)
    return np.exp(-(distance / OVERLAP_WIDTH)**2).sum(axis=1)


def measure_pattern(a_sub, a_film, twist=0.0, pull=0.0):
    """Return period, peak direction (deg, modulo 60), long-wave residue."""
    substrate = hexagonal_sites(a_sub, RADIUS + 1.5)
    tree = cKDTree(substrate)
    film = hexagonal_sites(a_film, RADIUS, twist)
    window = np.exp(-(film**2).sum(axis=1) / (2 * WINDOW**2))
    if pull:
        _, nearest = tree.query(film)
        film = film + pull * (substrate[nearest] - film)
    value = overlap(tree, film)
    mean = (window * value).sum() / window.sum()
    weight = window * (value - mean) / window.sum()
    k = np.linspace(-8, 8, 129)
    wave_x = np.exp(-1j * np.outer(k, film[:, 0]))
    wave_y = np.exp(-1j * np.outer(k, film[:, 1]))
    spectrum = np.abs((wave_x * weight) @ wave_y.T)
    i, j = np.unravel_index(np.argmax(spectrum), spectrum.shape)

    def negative_amplitude(q):
        return -abs(np.sum(weight * np.exp(-1j * (film @ q))))

    best = minimize(negative_amplitude, [k[i], k[j]], method="Nelder-Mead",
                    options={"xatol": 1e-7, "fatol": 1e-13})
    q = np.hypot(*best.x)
    k_size = np.hypot(k[:, None], k[None, :])
    residue = spectrum[k_size < 0.6 * q].max() / spectrum.max()
    direction = np.degrees(np.arctan2(best.x[1], best.x[0])) % 60
    return 4 * np.pi / (np.sqrt(3) * q), direction, residue


# Aligned layers: period, direction, and no strong wave of longer period.
L = moire_period(A_SUB, A_FILM)
L_atoms, direction, residue = measure_pattern(A_SUB, A_FILM)
assert abs(L_atoms / L - 1) < 2e-4
assert abs(direction - 30) < 0.05
assert residue < 1e-3
assert round(L_atoms, 2) == 2.53

# The overlap at film sites equals a slowly varying field at the same sites.
tree = cKDTree(hexagonal_sites(A_SUB, RADIUS + 1.5))
film = hexagonal_sites(A_FILM, RADIUS)
# Keeping only seven neighbours preserves the identity; rounding errors remain.
identity_error = np.max(np.abs(
    overlap(tree, film) - overlap(tree, (1 - A_SUB / A_FILM) * film)))
assert identity_error < 1e-4

# Exact coincidence along a row, found with integer lengths in 0.0001 nm.
s_int, f_int = round(A_SUB * 1e4), round(A_FILM * 1e4)
film_steps = next(n for n in range(1, s_int + 1) if n * f_int % s_int == 0)
remainder = np.arange(film_steps) * f_int % s_int
offset = np.minimum(remainder, s_int - remainder)
minima = int(np.sum((offset < np.roll(offset, 1))
                    & (offset < np.roll(offset, -1))))
coincidence = film_steps * A_FILM
assert abs(coincidence / minima / L - 1) < 1e-9

# Sensitivity to the lattice constants and the effect of input rounding.
slope_film, slope_sub = (L / A_FILM)**2, -(L / A_SUB)**2
h = 1e-6
numeric_film = (moire_period(A_SUB, A_FILM + h)
                - moire_period(A_SUB, A_FILM - h)) / (2 * h)
numeric_sub = (moire_period(A_SUB + h, A_FILM)
               - moire_period(A_SUB - h, A_FILM)) / (2 * h)
assert abs(numeric_film / slope_film - 1) < 1e-5
assert abs(numeric_sub / slope_sub - 1) < 1e-5
half_digit = 0.00005
corners = [moire_period(A_SUB + i * half_digit, A_FILM + j * half_digit)
           for i in (-1, 1) for j in (-1, 1)]

# Short coincidence cells: n substrate cells against m strained film cells.
cells = []
for n in range(1, 31):
    m = round(n * A_SUB / A_FILM)
    if m > n:
        cells.append((n, m, n * A_SUB / (m * A_FILM) - 1))
short_cell = next(c for c in cells if abs(c[2]) < 0.005)
best_cell = min(cells, key=lambda c: abs(c[2]))
locked = []
for n, m, strain in (short_cell, best_cell):
    period = n * A_SUB / (m - n)
    measured = measure_pattern(A_SUB, A_FILM * (1 + strain))[0]
    assert abs(measured / period - 1) < 2e-4
    locked.append((n, m, strain, period))

# A small twist changes the period and turns the pattern.
twist_deg = 1.0
twist = np.radians(twist_deg)
L_twist = moire_period(A_SUB, A_FILM, twist)
turn = np.degrees(np.arctan2(np.sin(twist) / A_FILM,
                             np.cos(twist) / A_FILM - 1 / A_SUB))
L_twist_atoms, twist_direction, _ = measure_pattern(A_SUB, A_FILM, twist)
assert abs(L_twist_atoms / L_twist - 1) < 2e-4
assert abs(twist_direction - (30 + turn) % 60) < 0.05

# Heating: rough expansion difference, assigned to the substrate alone.
expansion, heating = 7e-6, 700.0
a_hot = A_SUB * (1 + expansion * heating)
L_hot = moire_period(a_hot, A_FILM)
assert abs(measure_pattern(a_hot, A_FILM)[0] / L_hot - 1) < 2e-4

# Relaxation: film atoms move part of the way to the nearest substrate site.
pull = 0.1
L_relaxed = measure_pattern(A_SUB, A_FILM, pull=pull)[0]
assert abs(L_relaxed / L - 1) < 5e-4

misfit = (A_SUB - A_FILM) / A_SUB
print(f"substrate lattice constant: {A_SUB:.4f} nm")
print(f"film lattice constant: {A_FILM:.4f} nm")
print(f"difference of lattice constants: {A_SUB - A_FILM:.4f} nm")
print(f"product of lattice constants: {A_SUB * A_FILM:.6f} nm^2")
print(f"misfit relative to substrate: {100 * misfit:.3f} %")
print(f"moire period, formula: {L:.4f} nm")
print(f"moire period, from atoms: {L_atoms:.4f} nm")
print(f"wrong estimate a_sub/misfit: {A_SUB / misfit:.3f} nm")
print(f"spacing of moire rows: {L * np.sqrt(3) / 2:.3f} nm")
print(f"beat wave number: {4 * np.pi / (np.sqrt(3) * L):.4f} 1/nm")
print(f"longer-wave residue / main peak: {residue:.1e}")
print(f"largest error of stacking identity: {identity_error:.1e}")
print(f"substrate spacings per period: {L / A_SUB:.3f}")
print(f"film spacings per period: {L / A_FILM:.3f}")
print(f"substrate sites per moire cell: {(L / A_SUB)**2:.1f}")
print(f"film sites per moire cell: {(L / A_FILM)**2:.1f}")
print(f"exact row coincidence length: {coincidence:.1f} nm")
print(f"moire periods in that length: {minima}")
print(f"dL/da_film: {slope_film:.1f}")
print(f"dL/da_sub: {slope_sub:.1f}")
print(f"half of last input digit: {half_digit:.5f} nm")
print(f"period range from rounding: {min(corners):.4f} to "
      f"{max(corners):.4f} nm")
for n, m, strain, period in locked:
    print(f"cell {n} substrate / {m} film: length {n * A_SUB:.4f} nm")
    print(f"  film strain {100 * strain:+.4f} %, "
          f"periods per edge {m - n}")
    print(f"  moire period {period:.4f} nm, "
          f"change {100 * (period / L - 1):+.2f} %")
print(f"twist angle: {twist_deg:.1f} deg")
print(f"period with twist: {L_twist:.4f} nm, "
      f"change {100 * (L_twist / L - 1):+.2f} %")
print(f"turn of moire pattern: {turn:.2f} deg")
print(f"rough expansion difference: {expansion:.1e} 1/K")
print(f"heating: {heating:.0f} K")
print(f"hot substrate lattice constant: {a_hot:.5f} nm")
print(f"period when hot: {L_hot:.4f} nm, "
      f"change {100 * (L_hot / L - 1):+.2f} %")
print(f"relaxation, fraction of way to site: {pull:.1f}")
print(f"period after relaxation, from atoms: {L_relaxed:.4f} nm")
print("tests ok")
```

Printed output:

```
substrate lattice constant: 0.2715 nm
film lattice constant: 0.2452 nm
difference of lattice constants: 0.0263 nm
product of lattice constants: 0.066572 nm^2
misfit relative to substrate: 9.687 %
moire period, formula: 2.5312 nm
moire period, from atoms: 2.5312 nm
wrong estimate a_sub/misfit: 2.803 nm
spacing of moire rows: 2.192 nm
beat wave number: 2.8663 1/nm
longer-wave residue / main peak: 2.5e-06
largest error of stacking identity: 4.8e-14
substrate spacings per period: 9.323
film spacings per period: 10.323
substrate sites per moire cell: 86.9
film sites per moire cell: 106.6
exact row coincidence length: 665.7 nm
moire periods in that length: 263
dL/da_film: 106.6
dL/da_sub: -86.9
half of last input digit: 0.00005 nm
period range from rounding: 2.5216 to 2.5410 nm
cell 9 substrate / 10 film: length 2.4435 nm
  film strain -0.3467 %, periods per edge 1
  moire period 2.4435 nm, change -3.47 %
cell 28 substrate / 31 film: length 7.6020 nm
  film strain +0.0105 %, periods per edge 3
  moire period 2.5340 nm, change +0.11 %
twist angle: 1.0 deg
period with twist: 2.4949 nm, change -1.43 %
turn of moire pattern: 10.23 deg
rough expansion difference: 7.0e-06 1/K
heating: 700 K
hot substrate lattice constant: 0.27283 nm
period when hot: 2.4212 nm, change -4.35 %
relaxation, fraction of way to site: 0.1
period after relaxation, from atoms: 2.5311 nm
tests ok
```
